# Cube-Root Growth of Intermetallic Layers by Grain-Boundary Diffusion

In the example treated here, a Cu6Sn5 layer between copper and tin is 0.2 µm thick when storage at 50 °C begins. It reaches 0.96 µm after one year and 2.06 µm after ten. Had its grains kept their initial width, with every other parameter unchanged, it would have reached 5.4 µm in ten years. The slower growth follows a cube-root law. That law needs no liquid channels and, as a variant with frozen grains will show, no flux of atoms from one grain to another. The cause is that the boundaries, which carry the copper, become sparser as the layer thickens.

## Model and boundary density

Let \(z\) run through the layer from the copper side, \(z=0\), to the tin side, \(z=h\). The grains are columns separated by boundaries of width \(\delta\), in which copper has diffusivity \(D_b\). The assumptions are:

- Copper moves and tin does not, so new compound forms at the tin side.
- The boundaries carry nearly all the flux.
- Both interfaces stay close to local equilibrium. At the tin side this requires copper to spread quickly from the boundary ends over the grain tops. At the copper side, copper must be gathered just as quickly from beneath the grains.
- Temperature is fixed, and neither metal runs out.

For a column of cross-sectional area \(A\) and perimeter \(P\), define the grain width as \(d=4A/P\). This is the side of a square, or the distance between opposite sides of a regular hexagon. Each boundary is shared by two grains, so one grain owns a boundary area \(P\delta/2\). For \(\delta\ll d\) the boundaries therefore occupy the fraction

\[
f=\frac{P\delta/2}{A}=\frac{2\delta}{d}
\tag{1}
\]

of a plane parallel to the layer. Random points thrown on hexagonal columns with \(\delta/d=0.02\) gave \(f=0.0397\), against 0.04 from (1). The exact hexagon value is \(1-(1-0.02)^2=0.0396\), slightly below (1) because of the finite boundary width; the measured value differs from it by no more than sampling noise.

## Driving force

Measure chemical potentials from the pure metals, and let \(g<0\) be the free energy of formation of Cu6Sn5 per atom. One formula unit has 11 atoms, so

\[
6\mu_{\rm Cu}+5\mu_{\rm Sn}=11g .
\tag{2}
\]

Equilibrium with copper at \(z=0\) sets \(\mu_{\rm Cu}=0\). Equilibrium with tin at \(z=h\) sets \(\mu_{\rm Sn}=0\), and (2) then gives \(\mu_{\rm Cu}=11g/6\). Copper moves down the potential drop

\[
\Delta\mu=\frac{11}{6}|g|,\qquad \Phi\equiv\frac{\Delta\mu}{k_BT}.
\tag{3}
\]

With the rough value \(g=-0.07\) eV per atom, \(\Delta\mu=0.128\) eV. At 323.15 K, \(k_BT=0.02785\) eV and \(\Phi=4.61\).

Equation (2) treats the compound as having one fixed composition. A free-energy curve with an assumed curvature of 100 eV gives it a composition range of 0.28 at.%. Common tangents to that curve give a drop of 0.1285 eV instead of 0.1283 eV, so the finite range hardly alters the drive.

## From flux to growth rate

Let \(V\) be the volume of one formula unit, so that the copper density is \(6/V\). The boundary is given the same density; any segregation is absorbed into \(\delta D_b\). The mobility is \(D_b/k_BT\), with correlation effects absorbed into \(D_b\). Averaged over the whole plane, the copper flux is

\[
J=-f\,\frac{6}{V}\frac{D_b}{k_BT}\frac{d\mu_{\rm Cu}}{dz}.
\tag{4}
\]

A drive of several \(k_BT\) does not invalidate this linear law, because the drop is spread over many atomic jumps. Even at the initial thickness, a jump of 0.3 nm lowers the potential by about \(0.007\,k_BT\). The total drop may still be large enough to make \(D_b\) vary with depth, through the defect content of the boundaries. Here \(D_b\) is taken as constant. If it depends on the local potential, its average over the potential drop replaces it in the laws for boundary transport with a fixed drop across the layer, which changes the prefactor but not the exponent. Where a slow interface reaction takes part of the drop, the average covers only the layer's share and changes as the layer grows.

In the quasi-steady state \(J\) is independent of \(z\). If \(d\) and \(D_b\) are also uniform through the layer, the gradient is constant, \(d\mu_{\rm Cu}/dz=-\Delta\mu/h\), and the two minus signs cancel:

\[
J=\frac{6}{V}\,\frac{2\delta}{d}\,\frac{D_b\Phi}{h}.
\tag{5}
\]

Six copper atoms arriving at the tin side combine with five tin atoms to make one formula unit. Hence

\[
\frac{dh}{dt}=\frac{V}{6}J=\frac{2\delta D_b\Phi}{d\,h}.
\tag{6}
\]

The volume \(V\) has cancelled. One factor \(1/h\) comes from the weakening gradient and the factor \(1/d\) from the density of paths.

The quasi-steady assumption requires little copper to be stored in the changing composition profile. A linear profile raises the copper fraction \(x\) above its tin-side value by half the composition range on average, or \(\Delta x=0.0014\) for the assumed curvature. Because the tin stays in place, the copper content per tin atom is \(x/(1-x)\), and its relative rise is \(\Delta x/[x(1-x)]\). With \(x=6/11\), about 0.6% of the copper transported is stored in this way. The program prints 0.26% because it leaves out the factor \(1/(1-x)\).

## The cube-root law

Now let the grain width keep a fixed ratio to the thickness, \(d=ah\). Equation (6) becomes

\[
\frac{dh}{dt}=\frac{k}{h^2},\qquad k=\frac{2\delta D_b\Phi}{a}.
\tag{7}
\]

Multiply by \(h^2\) and integrate from \(h_0\) at \(t=0\). The left side gives \((h^3-h_0^3)/3\) and the right side \(kt\), so

\[
h^3=h_0^3+Kt,\qquad K=3k=\frac{6\delta D_b\Phi}{a}.
\tag{8}
\]

When \(Kt\gg h_0^3\), \(h\simeq(Kt)^{1/3}\). The apparent exponent follows from (7) and (8):

\[
n\equiv\frac{d\ln h}{d\ln t}=\frac{t}{h}\frac{k}{h^2}
=\frac{Kt}{3h^3}=\frac13\left(1-\frac{h_0^3}{h^3}\right).
\tag{9}
\]

It approaches one third from below, because the initial thickness was already present when the clock started.

For \(\delta=0.5\) nm, \(D_b=2\times10^{-18}\) m²/s and \(a=1\),

\[
K=6(0.5\times10^{-9})(2\times10^{-18})(4.609)\ {\rm m^3/s}
=2.77\times10^{-26}\ {\rm m^3/s},
\]

or 0.873 µm³ per year. After ten years,

\[
h=(0.008+8.726)^{1/3}\ {\rm \mu m}=2.06\ {\rm \mu m}.
\]

The exponent is 0.305 after 0.1 year, 0.330 after one year and 0.333 after ten.

If instead the width stays at \(d_0\), equation (6) gives \(h\,dh=(2\delta D_b\Phi/d_0)\,dt\), and therefore

\[
h^2=h_0^2+\frac{4\delta D_b\Phi}{d_0}t .
\tag{10}
\]

For \(d_0=0.2\) µm this gives the 5.4 µm quoted at the start. Boundary transport by itself thus does not produce a cube-root law; the change in grain width is essential.

## Frozen grains and other width profiles

A uniform width that increases with time requires grains already formed to be rearranged. The cube-root law does not need this. Let the width be \(w(z,h)\), and suppose that \(\mu_{\rm Cu}\) is uniform across each plane of constant \(z\). Solving (4) for the gradient, with \(f=2\delta/w\), gives

\[
-\frac{d\mu_{\rm Cu}}{dz}=\frac{V k_BT}{12\,\delta D_b}\,J\,w(z,h).
\tag{11}
\]

Integrate over the layer. The left side gives \(\Delta\mu\), and \(J\) comes out of the integral because it is the same at every depth. Solving for \(VJ/6\) yields

\[
\frac{dh}{dt}=\frac{2\delta D_b\Phi}{\int_0^h w(z,h)\,dz}.
\tag{12}
\]

The slices act as resistances in series. For a profile that keeps its shape, \(w=ah\,G(z/h)\), put \(u=z/h\). Then

\[
\int_0^h w\,dz=ah^2\int_0^1G(u)\,du\equiv ah^2\langle G\rangle,
\qquad
h^3=h_0^3+\frac{K}{\langle G\rangle}t .
\tag{13}
\]

The choice \(G=u\) gives \(w=az\), which does not depend on \(h\). Equation (1) fails in the first few nanometres, where \(w\) is comparable to \(\delta\), but that part adds almost no resistance. Material already formed never changes; each new slice is simply laid down with fewer, wider grains. No atoms need pass between grains, yet the law remains cubic. Since \(\langle G\rangle=1/2\), the rate constant is twice that of uniform columns whose width equals the fan's width at the tin side. This is an upper limit: boundaries that merge irregularly carry unequal currents, so the potential is not quite uniform across a plane. If the merging pattern looks the same at every height apart from its scale, this lowers \(K\) but leaves the exponent unchanged.

In such a fan boundaries must lean, because some grains end as others widen. Along a boundary at an angle \(\theta\) to the vertical, the gradient is smaller than the vertical gradient by \(\cos\theta\), and so is the current. If the mix of slopes is the same at every height, this changes \(K\) and not the exponent. The slopes depend on how the grains end, which the model does not specify. As an illustration, \(\tan\theta=a/2\) for every boundary gives a factor of 0.89 at \(a=1\). The fan would then reach at most 2.50 µm in ten years, against 2.06 µm for uniform columns. This slope is optimistic: it belongs to a grain that widens on every side, whereas each boundary that widens one grain narrows its neighbour. Roughly equiaxed columns whose boundaries share one slope must lean more steeply to coarsen as \(w=az\). Simple self-similar merging patterns give factors of about 0.8 and ten-year thicknesses near 2.4 µm.

Other width rules follow from (12). If \(w=aL^{1-p}h^p\), with \(L\) a fixed length and \(p>-2\), then \(h^{1+p}dh\propto dt\), and at late times

\[
h\propto t^{1/(2+p)} .
\tag{14}
\]

For \(w=d_0+ah\), integration gives

\[
\frac{d_0}{2}(h^2-h_0^2)+\frac a3(h^3-h_0^3)=2\delta D_b\Phi\,t .
\tag{15}
\]

The quadratic term dominates for \(h\ll d_0/a\) and the cubic term for \(h\gg d_0/a\).

These results were tested by building the layer slice by slice, solving for the potential in the chain of slices at each thickness, and adding the growth times. The times from 0.2 to 3 µm, with \(a=1\), \(d_0=0.2\) µm and \(L=1\) µm, agree with the formulas to all digits shown:

| Width | Time (years) |
|---|---:|
| \(d_0\) | 3.08 |
| \(az\) | 15.47 |
| \(aL^{1/2}h^{1/2}\) | 21.41 |
| \(ah\) | 30.93 |
| \(ah(1/2+z/h)^2\) | 33.51 |
| \(d_0+ah\) | 34.01 |

There is also a converse. Write \(\bar w=h^{-1}\int_0^hw\,dz\). If (8) holds with some constant \(K\), its derivative is \(dh/dt=K/(3h^2)\), and comparison with (12) gives

\[
\bar w=\frac{6\delta D_b\Phi}{K}\,h .
\tag{16}
\]

Within this model, with constant \(\delta D_b\Phi\), a cube-root law therefore requires the mean width to be proportional to the thickness.

The exponent does not identify the mechanism outside the model. In ripening, curvature creates potential differences proportional to \(1/h\) over distances proportional to \(h\). The resulting flux density scales as \(1/h^2\), which can also give a cube-root law. Grain width can scale with thickness in both cases, so that scaling does not tell them apart. The amount of compound can help: ripening alone only redistributes it, whereas the growth treated here increases it. If ripening occurs while new compound is also forming, evidence about the paths the atoms take is needed as well.

## Lattice diffusion and interface reaction

Diffusion through the grains adds a parallel path. With lattice diffusivity \(D_l\) and nearly the whole area available, it adds \(\Phi D_l/h\) to (7):

\[
\frac{dh}{dt}=\frac{k}{h^2}\left(1+\frac hH\right),
\qquad H=\frac{k}{\Phi D_l}=\frac{2\delta D_b}{aD_l}.
\tag{17}
\]

The lattice share of the flux is \((h/H)/(1+h/H)=h/(h+H)\). To integrate, use

\[
\frac{h^2}{1+h/H}=H\left(h-H+\frac{H^2}{h+H}\right),
\]

which gives

\[
t=\frac Hk\left[\frac{y^2}{2}-Hy+H^2\ln\!\left(1+\frac yH\right)\right]_{y=h_0}^{y=h}.
\tag{18}
\]

For \(h\ll H\), expanding the logarithm to third order cancels the linear and quadratic terms and leaves (8). For \(h\gg H\), the quadratic term dominates, and \(h^2\simeq2\Phi D_lt\). The cube-root law thus has an upper limit in thickness.

With the assumed \(D_l=10^{-22}\) m²/s, \(H=20\) µm. At 2.06 µm the lattice carries 9% of the flux, but the ten-year thickness rises by less than 3%, to 2.11 µm. The reason follows from expanding (18) to first order in \(1/H\) and neglecting \(h_0\): \(kt\simeq h^3/3-h^4/(4H)\). At fixed time the relative increase in thickness is then about \(h/(4H)\), or 2.6%.

A slow interface reaction acts in series. Let a fraction \(q\) of the drive fall across the layer and \(1-q\) across the interface, whose rate is taken as linear in its share:

\[
\frac{dh}{dt}=\frac{k}{h^2}q=k_r(1-q).
\tag{19}
\]

Hence \(q=(h^2/k)\,dh/dt\) and \(1-q=(1/k_r)\,dh/dt\). Adding these and integrating gives

\[
t=\frac{h^3-h_0^3}{K}+\frac{h-h_0}{k_r}.
\tag{20}
\]

Growth is nearly linear while \(h^2\ll k/k_r\), so a slow reaction sets a lower limit to the cubic regime. For the interface to take 10% of the drive at 0.2 µm, \(k_r\) must be 65 µm per year. Reaching 2.06 µm then takes about 10 days longer. The actual \(k_r\) is not known here; a smaller value would lengthen the delay in inverse proportion. Slow spreading of copper over the grain tops would act differently. As long as copper reaches the whole of each grain top and the tops grow evenly, its resistance grows as \(d^2\), so with \(d=ah\) it lowers \(K\) but leaves the exponent unchanged. The same holds for slow gathering of copper beneath the grains, if it is drawn evenly from under each one.

## A second compound

If Cu3Sn forms between the copper and Cu6Sn5, the driving force is divided. Let \(g_3\) be its free energy per atom. At the interface between the compounds, both

\[
3\mu_{\rm Cu}+\mu_{\rm Sn}=4g_3,\qquad
6\mu_{\rm Cu}+5\mu_{\rm Sn}=11g
\]

hold. Five times the first minus the second gives \(\mu_{\rm Cu}=(20g_3-11g)/9\). For the assumed \(g_3=-0.08\) eV this is \(-0.092\) eV. Cu3Sn takes 0.092 eV of the drop, leaving 0.036 eV for Cu6Sn5.

Let subscripts 3 and 6 denote Cu3Sn and Cu6Sn5. If both grain widths scale with their own layers, the fluxes are \(J_i=B_i/h_i^2\) with constant \(B_i\). The excess copper \(J_3-J_6\) drives Cu6Sn5 + 9Cu → 5Cu3Sn, so

\[
\frac{dh_3}{dt}=\frac{5V_3}{9}(J_3-J_6),\qquad
\frac{dh_6}{dt}=V_6\left[\frac{J_6}{6}-\frac{J_3-J_6}{9}\right].
\tag{21}
\]

Substitute \(h_i=A_it^{1/3}\). Every term is proportional to \(t^{-2/3}\), so time cancels and two equations for the constants \(A_i\) remain. With rough unit volumes and the same \(a\), \(\delta\) and \(D_b\) in both compounds, their numerical solution has \(h_3/h_6=1.56\). Integration from a thin initial Cu3Sn layer gives 1.06 µm of Cu6Sn5 and 1.66 µm of Cu3Sn after ten years. For these inputs, Cu6Sn5 is about half as thick as in the single-compound result, while the total is larger. The comparison depends on the equal diffusivities: with \(D_b\) ten times smaller in Cu3Sn, the layers are 1.21 µm of Cu6Sn5 and 0.67 µm of Cu3Sn, and the total falls below 2.06 µm. Changing \(g_3\) from \(-0.075\) to \(-0.085\) eV moves the Cu6Sn5 thickness from 1.19 to 0.90 µm. The exponent survives, but the prefactors do not.

## Relation to tin-plated copper

The example represents tin-plated copper in warm storage, for the case in which no Cu3Sn layer has formed. The value of \(D_b\) is a round one, chosen to give a thickness of about a micrometre after the first year, so the absolute thickness is not a prediction. That tin stays immobile is also an assumption, not shown here for the real couple; if tin moves through the layer as well, the place of growth and the prefactor change. Real layers are uneven, and their grains need not keep \(d/h\) constant. The latter can change the result greatly: without any widening from 0.2 µm, the ten-year result moves from 2.06 to 5.4 µm. Temperature matters too. With an assumed activation energy of 0.6 eV for \(D_b\), storage 10 K warmer gives 2.53 µm.

Two energy costs are smaller. Under an assumed pressure of 30 MPa on the tin side, the work of expansion takes about 1.5% of the potential drop. The boundary area per volume is \(f/\delta=2/d\); with an assumed boundary energy of 0.5 J/m², its cost, averaged over a layer of uniform columns with \(d=h\), is 0.8% of the formation energy at 0.2 µm and falls as \(1/h\). These costs barely alter the drive, but they do not explain why \(d\) should follow \(h\). That proportionality is an input to the derivation and has to be established separately for a real layer. The remaining inputs are set at the top of the program, and its output lists further results.

## Computed values

```
Temperature: 323.15 K
Initial thickness h0: 0.2 um
Grain width / thickness a: 1
Boundary width delta: 0.5 nm
Boundary diffusivity D_b: 2e-18 m^2/s
Free energy of Cu6Sn5: -0.07 eV/atom
Thermal energy kT: 0.02785 eV
Cu potential drop, formula: 0.1283 eV
Cu potential drop, tangents: 0.1285 eV
Drive Phi: 4.609
Drive per 0.3 nm jump at h0, in kT: 0.0069
Hexagon test: boundary width / grain width: 0.02
Hexagon test: measured area fraction: 0.03973
Cube-law constant K: 0.8726 um^3/year
Cube-law constant K: 2.765e-26 m^3/s
After 0.1 year: h = 0.457 um, exponent = 0.3053
After 1 year: h = 0.959 um, exponent = 0.3303
After 10 year: h = 2.059 um, exponent = 0.3330
10 years, grains kept at initial width: 5.397 um
Time to 3 um, uniform width: network 30.933, formula 30.933 year
Time to 3 um, fan width: network 15.466, formula 15.466 year
Time to 3 um, curved width: network 33.510, formula 33.510 year
Time to 3 um, constant width: network 3.080, formula 3.080 year
Time to 3 um, affine width: network 34.013, formula 34.013 year
Time to 3 um, root width: network 21.413, formula 21.413 year
Assumed lattice diffusivity D_l: 1e-22 m^2/s
Crossover thickness H: 20 um
Lattice share of flux at 10-year thickness: 9.34 %
10 years with lattice diffusion: 2.112 um
Late exponent with lattice diffusion (1e7 years): 0.4852
Reaction speed k_r taking 10 % of drive at h0: 65.45 um/year
Delay from that reaction over 10 years: 10.4 days
Assumed free-energy curvature: 100 eV
Composition range of Cu6Sn5: 0.283 at.%
Stored / transported Cu, upper estimate: 0.26 %
Assumed pressure on tin side: 30 MPa
Stress work / potential drop: 1.5 %
Assumed boundary energy: 0.5 J/m^2
Boundary energy / formation energy at h0: 0.79 %
Conductance factor for boundary slope a/2: 0.894
Assumed activation energy of D_b: 0.6 eV
D_b factor for +10 K: 1.91
10 years at +10 K: 2.529 um
Assumed free energy of Cu3Sn: -0.08 eV/atom
Potential drop in Cu6Sn5 with Cu3Sn present: 0.0361 eV
Potential drop in Cu3Sn: 0.0922 eV
10 years with Cu3Sn: Cu6Sn5 thickness: 1.06 um
10 years with Cu3Sn: Cu3Sn thickness: 1.66 um
Long-time thickness ratio Cu3Sn/Cu6Sn5: 1.56
```
